# Carbon Concentration Jump at a Frozen Silicon Step in Darken's Couple

A bar of silicon steel is welded end to end to a bar of plain carbon steel with about the same carbon content, and the pair is annealed in the austenite range. Carbon, an interstitial solute, diffuses over millimetres while silicon, which sits on the metal lattice, hardly moves. Although the carbon was almost level at the start, it leaves the silicon steel and collects in the plain steel. At the weld its concentration becomes discontinuous, and carbon continues to cross from the poorer side to the richer one. What sets the size of this jump?

## The alloy and its conventions

Let $y$ be the number of carbon atoms per metal atom and $s$ the fraction of metal atoms that are silicon. Austenite has one octahedral interstitial site per metal atom, so $y$ is also the fraction of these sites that are filled. The silicon steel occupies $x<0$ (label L), the plain steel $x>0$ (label R), and $s_L>s_R$. Symbols $y_L,y_R$ denote values at the two faces of the weld plane; $y_{L0},y_{R0}$ are the initial values.

The alloy is taken to be a single austenitic phase at one temperature, free of stress, with constant volume per metal atom. In a mean-field model, the carbon-dependent Gibbs energy per mole of metal atoms, divided by $RT$, is

$$g(y,s)=\mu^\circ y+y\ln y+(1-y)\ln(1-y)+w_{Si}sy+\tfrac12 w_{CC}y^2. \tag{1}$$

The logarithms come from mixing carbon with vacant sites. The constant $\mu^\circ$ sets the reference level. The dimensionless $w_{Si}$ and $w_{CC}$ are interaction energies divided by $RT$; positive values mean repulsion. Terms depending on $s$ alone are omitted because silicon is frozen.

For $N$ moles of metal atoms and $n$ moles of carbon, $G/RT=N\,g(n/N,s)$. Adding carbon at fixed $N$ and $s$ changes $y=n/N$ by $dn/N$, so the factors of $N$ cancel:

$$\frac{\mu_C}{RT}=\frac{\partial (G/RT)}{\partial n}=\frac{\partial g}{\partial y}.$$

The derivative of $y\ln y$ is $\ln y+1$, and that of $(1-y)\ln(1-y)$ is $-\ln(1-y)-1$. The ones cancel. Since $\mu_C$ equals a reference value plus $RT\ln a$,

$$\ln a=\ln\frac{y}{1-y}+w_{Si}s+w_{CC}y+\text{const}, \tag{2}$$

with the same constant on both sides. Repulsion by silicon raises the carbon activity at a given $y$.

## First derivation: a finite flux across a thin step

Let $j$ be the carbon flux, positive towards the plain steel, multiplied by the volume per metal atom. It has the dimensions of velocity. A carbon hop needs a filled site beside a vacant one, which motivates the rate law

$$j=-D_0y(1-y)\frac{\partial\ln a}{\partial x}. \tag{3}$$

Without interactions, $\partial\ln a/\partial x=[y(1-y)]^{-1}\partial y/\partial x$, and (3) becomes Fick's law with diffusivity $D_0$.

Replace the sharp silicon step by a ramp of width $\delta$. Solving (3) for the activity gradient and integrating from the silicon side to the plain side gives

$$\ln a_L-\ln a_R=\int_{\rm ramp}\frac{j}{D_0y(1-y)}\,dx
\simeq j\delta\left\langle\frac1{D_0y(1-y)}\right\rangle. \tag{4}$$

The last form takes the flux as uniform through the ramp, which is justified once the ramp is much thinner than the diffusion zone. At any time $t>0$, the adjoining steel delivers carbon through a zone whose thickness is of order $\sqrt{Dt}$, where $D$ is its carbon diffusivity. The flux is therefore finite; its value is found in (11). With $y$ away from 0 and 1, the right side of (4) vanishes as $\delta\to0$. Hence

$$a_L=a_R.$$

Nothing in this argument makes $y$ continuous. Inside the ramp, the changing silicon content contributes to the activity gradient, and $y$ must change to compensate.

Inserting (2) on each side and cancelling the constant,

$$\ln\frac{y_R}{1-y_R}+w_{Si}s_R+w_{CC}y_R
=\ln\frac{y_L}{1-y_L}+w_{Si}s_L+w_{CC}y_L.$$

Collecting carbon terms on the left and silicon terms on the right gives the jump condition:

$$\boxed{\ln\frac{y_R(1-y_L)}{y_L(1-y_R)}+w_{CC}(y_R-y_L)=w_{Si}(s_L-s_R)} \tag{5}$$

For fixed $y_L$, the derivative of the left side with respect to $y_R$ is $1/[y_R(1-y_R)]+w_{CC}$. It is positive for $w_{CC}\ge0$, and the logarithm runs from $-\infty$ to $+\infty$, so there is one solution. If the silicon contents are equal, that solution is $y_R=y_L$. If $w_{Si}>0$, the silicon-poor face holds more carbon; if $w_{Si}<0$, the jump reverses.

For very dilute carbon, the factors $1-y$ tend to one and the carbon interaction disappears:

$$\frac{y_R}{y_L}=K,\qquad K=e^{w_{Si}(s_L-s_R)}. \tag{6}$$

The first correction follows from $-\ln(1-y)\simeq y$, which turns (5) into

$$\ln\frac{y_R}{y_L}+(1+w_{CC})(y_R-y_L)\simeq w_{Si}(s_L-s_R).$$

Write $y_R=\bar y(1+q)$ and $y_L=\bar y(1-q)$, where $\bar y$ is their mean. For modest $q$, $\ln(y_R/y_L)\simeq2q$, while $y_R-y_L=2\bar yq$. The difference is therefore approximately $\bar y\ln(y_R/y_L)$, and

$$\ln\frac{y_R}{y_L}\simeq\frac{w_{Si}(s_L-s_R)}{1+(1+w_{CC})\bar y}. \tag{7}$$

The one in $1+w_{CC}$ comes from site filling and the other term from carbon repulsion. Both bring the ratio closer to one when $w_{CC}>0$.

## Second derivation: minimum Gibbs energy with silicon held fixed

Now discard the rate law. Take two uniform blocks, one of each steel, containing $N_L$ and $N_R$ moles of metal atoms. They may exchange carbon with each other but not with the surroundings, and silicon cannot move. Their total Gibbs energy and carbon content are

$$\frac{G}{RT}=N_Lg(y_L,s_L)+N_Rg(y_R,s_R),\qquad
N_Ly_L+N_Ry_R=n.$$

In this section $y_L$ and $y_R$ are the block compositions. Carbon conservation gives $dy_R/dy_L=-N_L/N_R$. With a prime for differentiation with respect to $y$, the chain rule gives

$$\frac{d(G/RT)}{dy_L}=N_Lg'_L+N_Rg'_R\left(-\frac{N_L}{N_R}\right)
=N_L(g'_L-g'_R). \tag{8}$$

At a stationary point $g'_L=g'_R$. Differentiating (1) on each side and cancelling $\mu^\circ$,

$$\ln\frac{y_L}{1-y_L}+w_{Si}s_L+w_{CC}y_L
=\ln\frac{y_R}{1-y_R}+w_{Si}s_R+w_{CC}y_R,$$

which rearranges to (5). A second differentiation of (8) gives

$$\frac{d^2(G/RT)}{dy_L^2}=N_Lg''_L+\frac{N_L^2}{N_R}g''_R,
\qquad g''=\frac1{y(1-y)}+w_{CC}.$$

This is positive for $w_{CC}\ge0$, so the stationary point is a minimum. The energy gained by moving carbon away from silicon is balanced by the entropy and repulsion costs of crowding it into the plain steel.

The block sizes do not appear in $g'_L=g'_R$. The blocks can therefore be thin slabs on either side of the weld, provided they still contain many atoms. During an anneal such slabs are not closed, but a slab of thickness $\ell$ exchanges carbon internally in a time of order $\ell^2/D$. If $\ell\ll\sqrt{Dt}$, this is short compared with the time $t$ over which the surrounding profile changes. The slabs then remain close to mutual equilibrium while carbon passes through them.

## What each derivation assumes

Both derivations use (1) to turn equal activity into a concentration jump. Equal activity itself is more general: another activity law would give another jump formula. Both also hold silicon fixed, so the result describes equilibrium under a constraint. If silicon were free to mix, the long-time state of this single-phase couple would have no silicon step to sustain the jump.

The flux derivation needs a finite carbon mobility and a weld without special resistance. In return it shows how closely equality is reached at a given time. A film that obstructs carbon could maintain an activity difference while carbon flows, and (5) would then fail at the weld. If the film's resistance is fixed, the difference shrinks as the flux decays.

The energy derivation needs no mobility or rate law. It applies directly to the final state of a closed couple, even with an obstructing film, provided some carbon can pass and the film stores a negligible amount. Applied during the anneal, it needs the additional assumption of local equilibrium. It also establishes that the state is a minimum, which the flux argument does not address.

If carbides or ferrite form, the single-phase function (1) no longer relates the total carbon content to activity. Carbon activity may still be equal across the weld, but (5) cannot be applied to the total carbon content.

## Fixing the two plane values

Equation (5) is one relation between two unknowns. The second comes from carbon conservation. Within either half $s$ is constant, so (2) gives

$$\frac{\partial\ln a}{\partial x}=\left[\frac1{y(1-y)}+w_{CC}\right]\frac{\partial y}{\partial x}.$$

Substitution in (3) yields

$$j=-D\frac{\partial y}{\partial x},\qquad D=D_0[1+w_{CC}y(1-y)]. \tag{9}$$

Approximate $D$ by constants $D_L$ and $D_R$ in the two halves. Conservation, $\partial y/\partial t=-\partial j/\partial x$, then gives the ordinary diffusion equation. For long bars its solutions with constant plane values are

$$\begin{aligned}
y&=y_L+(y_{L0}-y_L)\,{\rm erf}\!\left(\frac{-x}{2\sqrt{D_Lt}}\right),&x&<0,\\
y&=y_R+(y_{R0}-y_R)\,{\rm erf}\!\left(\frac{x}{2\sqrt{D_Rt}}\right),&x&>0.
\end{aligned} \tag{10}$$

To verify them, let $\eta=|x|/(2\sqrt{Dt})$ and $f={\rm erf}\,\eta$. Then $\partial f/\partial t=-\eta f'/(2t)$. Since $f'\propto e^{-\eta^2}$, $f''=-2\eta f'$, and $D\,\partial^2f/\partial x^2=f''/(4t)=-\eta f'/(2t)$ as required. The error function is zero at the plane and one far away, which gives the correct boundary values.

Its slope at zero is $2/\sqrt\pi$. Differentiating (10), with the minus sign inside the left-hand argument retained, gives the fluxes at the two faces:

$$j=\sqrt{\frac{D_L}{\pi t}}(y_{L0}-y_L)
=\sqrt{\frac{D_R}{\pi t}}(y_R-y_{R0}). \tag{11}$$

They must agree because the plane stores no carbon. Therefore

$$\sqrt{D_L}(y_{L0}-y_L)=\sqrt{D_R}(y_R-y_{R0}). \tag{12}$$

In the dilute limit, put $y_R=Ky_L$ and collect $y_L$:

$$y_L=\frac{\sqrt{D_L}\,y_{L0}+\sqrt{D_R}\,y_{R0}}{\sqrt{D_L}+K\sqrt{D_R}}. \tag{13}$$

Carbon flows towards the plain steel if $y_{L0}>y_L$. Multiplying this inequality by the denominator of (13) and cancelling $\sqrt{D_L}\,y_{L0}$ leaves $Ky_{L0}>y_{R0}$. Thus, for $K>1$, even an initially carbon-richer plain steel gains carbon when $y_{L0}<y_{R0}<Ky_{L0}$.

For equal diffusivities, (12) becomes

$$y_L+y_R=y_{L0}+y_{R0}. \tag{14}$$

This is also the carbon balance for two closed halves of equal size at final equilibrium. The plane values therefore equal the final values from the outset. They persist because, with equal constant diffusivities, the loss profile on the left and the gain profile on the right are mirror images, even after they reach the closed ends. Their fluxes match at the plane throughout, while each half gradually levels at its plane value.

For $w_{Si}>0$ and flow towards the plain steel, concentration decreases along the flow within each half. It rises across the silicon step. Activity falls in both halves and is continuous at the ideal step, so the uphill motion in concentration requires no uphill motion in activity.

## A worked couple

Take $s_L=0.070$, $s_R=0$, $y_{L0}=y_{R0}=0.0200$, $w_{Si}=8.0$ and $w_{CC}=6.0$. These are chosen model parameters. The silicon term is

$$w_{Si}(s_L-s_R)=8.0\times0.070=0.560.$$

With equal diffusivities, (14) gives $y_R=0.0400-y_L$. Solving this together with (5) yields

$$y_L=0.01517,\qquad y_R=0.02483,\qquad y_R/y_L=1.636.$$

The dilute law gives $K=e^{0.560}=1.751$. With $\bar y=0.0200$, the correction (7) gives $\exp[0.560/(1+7\times0.0200)]=1.634$, close to the full value. Even at 2% site filling, the carbon terms visibly reduce the jump.

A diffusion calculation with the composition-dependent $D$ of (9), and with no jump condition imposed, gives plane values 0.01515 and 0.02478. Both are slightly lower than the constant-$D$ values. Equation (12) accounts for the direction: the carbon-richer right half has the larger $D$, so its gain in plane concentration must be smaller than the loss on the left. The sum of the plane values then lies below 0.0400, and because (5) makes the two values rise or fall together, both are lower.

To convert to weight percent, let $M_C$, $M_{Si}$ and $M_{Fe}$ be atomic masses:

$$\text{wt\% C}=\frac{100\,yM_C}{yM_C+sM_{Si}+(1-s)M_{Fe}}.$$

The plane values become 0.337 wt% on the silicon side and 0.531 wt% on the plain side. The initial values are 0.444 and 0.428 wt%: equal site fractions are unequal weight percentages because silicon is lighter than iron. The weight-percent ratio at the plane, about 1.58, is likewise smaller than the site-fraction ratio.

For the time scale choose $D_0=3.00\times10^{-11}\ \mathrm{m^2/s}$ and a 10-day anneal. At the initial composition, $D/D_0=1+6.0\times0.0200\times0.9800=1.1176$, and $2\sqrt{Dt}=10.76$ mm. Integrating (11) over time, with $\int_0^t t'^{-1/2}dt'=2\sqrt t$, gives the transferred carbon per unit area times the volume per metal atom:

$$\int_0^t j\,dt'=2\sqrt{\frac{Dt}{\pi}}(y_{L0}-y_L).$$

Division by $y_{L0}$ expresses this as a thickness of original silicon steel:

$$\frac{10.76\ \mathrm{mm}}{\sqrt\pi}\,
\frac{0.0200-0.01517}{0.0200}\simeq1.47\ \mathrm{mm}.$$

Finally, consider a fixed silicon ramp 10 micrometres wide. For the average in (4), neglect site filling and let $\ln y$ vary linearly across the ramp, so that $\langle1/y\rangle=(1/y_L-1/y_R)/\ln(y_R/y_L)\simeq52$. With the flux from (11) and $D$ at the initial composition, the estimated drop in $\ln a$ is about $4.6\times10^{-3}$ after one hour and $2.9\times10^{-4}$ after ten days. Relative to the silicon term 0.560, these are about 0.8% and 0.05%. The decrease follows the $t^{-1/2}$ decay of the flux. Equality of activity is therefore a good approximation for this ramp after one hour, and it improves with time. In the first seconds, when the diffusion zone is hardly wider than the ramp, it is not. If silicon spreads instead, its width grows as $\sqrt{D_{Si}t}$, where $D_{Si}$ is its diffusivity. The growing width offsets the falling flux, leaving a drop of order $\sqrt{D_{Si}/D}$ times the silicon term. The frozen-step result therefore requires $D_{Si}\ll D$; a long anneal alone does not secure it. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
silicon fraction, silicon side: 0.070 per metal atom
silicon fraction, plain side: 0.000 per metal atom
silicon content, silicon side: 3.63 wt%
initial carbon, both sides: 0.0200 per metal atom
w_Si: 8.0 (dimensionless)
w_CC: 6.0 (dimensionless)
silicon driving term: 0.560 (dimensionless)
plane carbon, silicon side: 0.01517 per metal atom
plane carbon, plain side: 0.02483 per metal atom
carbon jump: 0.00965 per metal atom
carbon ratio, full law: 1.636
carbon ratio, dilute law: 1.751
carbon ratio, corrected estimate: 1.634
simulated plane carbon, silicon side: 0.01515 per metal atom
simulated plane carbon, plain side: 0.02478 per metal atom
carbon initial, silicon side: 0.444 wt%
carbon initial, plain side: 0.428 wt%
carbon plane, silicon side: 0.337 wt%
carbon plane, plain side: 0.531 wt%
D0: 3.00e-11 m^2/s
interaction factor D/D0 at start: 1.1176
anneal time: 10 days
diffusion length 2*sqrt(D*t): 10.76 mm
equivalent thickness of carbon moved: 1.47 mm
silicon ramp width: 10 micrometre
ln activity drop over ramp, 1 hour: 4.56e-03
ln activity drop over ramp, full anneal: 2.94e-04
```
